**Acoustic Debye temperature of fused silica**

The program evaluates θ = (ħ/k_B) v_D (6π²n)^(1/3) with 3/v_D³ = 1/v_L³ + 2/v_T³, where n is the number of atoms per volume, v_L and v_T are the longitudinal and transverse sound speeds, and v_D is the Debye mean speed. For the given silica data it finds θ = 497.9 K. It asserts that this agrees within 0.2 % with the frequency of mode number 3N in an explicit list of plane waves for a periodic box of N = 200000 atoms. The same list is summed to confirm the Debye heat capacity at 300 K. Further assertions compare the low-temperature T³ law with branch-by-branch integrals that do not use v_D, for atoms and for SiO₂ units, and the sensitivities with finite differences. The output also sizes what the model neglects, using rough typical inputs for real silica. Matching a specific heat of 0.7 J/(g K) at 300 K would need a Debye temperature of about 1100 K, and near 10 K the total C/T³ of the glass is about five times the Debye value.

## Verification by program

```python
# Result under test: the acoustic Debye temperature of an isotropic solid,
#   theta = (hbar/kB) * v_D * (6 pi^2 n)^(1/3),  3/v_D^3 = 1/v_L^3 + 2/v_T^3
# n: atoms per volume; v_L, v_T: longitudinal and transverse sound speeds;
# v_D: Debye mean speed; all three branches share one cutoff frequency.
# Example: fused silica. Inputs called "rough" are typical sizes only.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, kB, pi = const.hbar, const.k, np.pi
n_cm3 = 6.6e22
n = n_cm3 * 1e6
v_L, v_T = 5970.0, 3760.0


def mean_speed(vl, vt):
    return (3.0 / (vl**-3 + 2.0 * vt**-3)) ** (1.0 / 3.0)


def debye_temperature(density, vl, vt):
    return hbar / kB * mean_speed(vl, vt) * (6 * pi**2 * density) ** (1 / 3)


def oscillator_heat(x):
    """Heat capacity of one oscillator in units of kB, x = hbar omega/(kB T)."""
    return (0.5 * x / np.sinh(0.5 * x)) ** 2


def debye_fraction(theta_value, T):
    """Debye heat capacity divided by its classical limit."""
    return quad(lambda u: 3 * u**2 * oscillator_heat(u * theta_value / T),
                0, 1)[0]


inv_L, inv_T = v_L**-3, 2 * v_T**-3
v_D = mean_speed(v_L, v_T)
k_D = (6 * pi**2 * n) ** (1 / 3)
omega_D = v_D * k_D
theta = debye_temperature(n, v_L, v_T)

# Test: list the plane waves of a periodic box and find mode number 3N.
N_box = 200000
box_length = (N_box / n) ** (1 / 3)
m = np.arange(-48, 49, dtype=float)
radius = np.sqrt(m[:, None, None]**2 + m[None, :, None]**2
                 + m[None, None, :]**2).ravel()
wavevectors = 2 * pi / box_length * radius[radius > 0]
modes = np.concatenate([v_L * wavevectors, v_T * wavevectors,
                        v_T * wavevectors])
modes.sort()
modes = modes[:3 * N_box]
# The cubic set of wavevectors must be complete up to the highest mode used.
assert modes[-1] < v_T * 2 * pi / box_length * 48
theta_count = hbar * modes[-1] / kB
assert abs(theta_count / theta - 1) < 2e-3  # finite box: shells of waves

# Test: direct mode sum of the heat capacity against the Debye integral.
T_room = 300.0
fraction_sum = np.mean(oscillator_heat(hbar * modes / (kB * T_room)))
fraction_room = debye_fraction(theta, T_room)
assert abs(fraction_sum / fraction_room - 1) < 2e-3

# Test: low-temperature law against branch integrals that never use v_D.
T_low = 5.0


def branch_heat(speed, k_max, T):
    def integrand(u):
        k = u * k_max
        return k**2 * oscillator_heat(hbar * speed * k / (kB * T))
    value = quad(integrand, 0, 1, points=[0.05, 0.2], limit=200,
                 epsabs=0, epsrel=1e-9)[0]
    return kB * k_max * value / (2 * pi**2)


def low_T_law(density, theta_value, T):
    return 12 * pi**4 / 5 * density * kB * (T / theta_value)**3


theta_units = debye_temperature(n / 3, v_L, v_T)
for density, th in ((n, theta), (n / 3, theta_units)):
    k_max = (6 * pi**2 * density) ** (1 / 3)
    direct = (branch_heat(v_L, k_max, T_low)
              + 2 * branch_heat(v_T, k_max, T_low))
    assert abs(direct / low_T_law(density, th, T_low) - 1) < 1e-6
    # Both ways of counting must give the same heat capacity per volume.
    assert abs(direct / low_T_law(n, theta, T_low) - 1) < 1e-6

# Test: sensitivities against finite differences.
w_T = inv_T / (inv_L + inv_T)
w_L = 1 - w_T
h = 1e-4


def log_slope(up, down):
    return (np.log(debye_temperature(*up))
            - np.log(debye_temperature(*down))) / (2 * h)


assert abs(log_slope((n, v_L, v_T * np.exp(h)),
                     (n, v_L, v_T * np.exp(-h))) - w_T) < 1e-6
assert abs(log_slope((n, v_L * np.exp(h), v_T),
                     (n, v_L * np.exp(-h), v_T)) - w_L) < 1e-6
assert abs(log_slope((n * np.exp(h), v_L, v_T),
                     (n * np.exp(-h), v_L, v_T)) - 1 / 3) < 1e-6

# Common slips.
v_arith = (v_L + 2 * v_T) / 3
theta_arith = hbar / kB * v_arith * k_D
theta_L, theta_T = hbar * v_L * k_D / kB, hbar * v_T * k_D / kB

# Size of the neglected effects; rough typical inputs.
molar_mass = 28.085 + 2 * 15.999          # g/mol of SiO2
rho_rough = 2.2                           # g/cm3
n_from_rho = 3 * rho_rough * const.N_A / molar_mass
c_classical = 9 * const.R / molar_mass    # J/(g K)
c_room = c_classical * fraction_room
c_rough = 0.7                             # J/(g K) near 300 K
theta_needed = brentq(lambda t: c_classical * debye_fraction(t, T_room)
                      - c_rough, 100, 4000)
stretch_rough = 1100.0                    # cm^-1
stretch_K = const.h * const.c * stretch_rough * 100 / kB
cubic = 12 * pi**4 / 5 * 3 * const.R / molar_mass / theta**3  # J/(g K4)
linear_rough = 1e-6                       # J/(g K2)
T_cross = np.sqrt(linear_rough / cubic)
peak_rough = 4e-6                         # J/(g K4), total C/T^3 near 10 K
shift = debye_temperature(n, 1.01 * v_L, 1.01 * v_T) - theta

print(f"atomic density n = {n_cm3:.2e} cm^-3 = {n:.2e} m^-3")
print(f"longitudinal speed = {v_L:.0f} m/s")
print(f"transverse speed = {v_T:.0f} m/s")
print(f"1/v_L^3 = {inv_L:.4e} s^3/m^3")
print(f"2/v_T^3 = {inv_T:.4e} s^3/m^3")
print(f"sum of inverse cubes = {inv_L + inv_T:.4e} s^3/m^3")
print(f"Debye mean speed v_D = {v_D:.1f} m/s")
print(f"6 pi^2 n = {6 * pi**2 * n:.4e} m^-3")
print(f"Debye wavevector k_D = {k_D:.4e} m^-1")
print(f"cutoff angular frequency = {omega_D:.4e} rad/s")
print(f"hbar/kB = {hbar / kB:.5e} K s")
print(f"Debye temperature = {theta:.1f} K")
print(f"cutoff energy = {kB * theta / const.e * 1e3:.1f} meV")
print(f"cutoff wavenumber = {omega_D / (2*pi*const.c) / 100:.0f} cm^-1")
print(f"box count: atoms N = {N_box}, modes 3N = {len(modes)}")
print(f"Debye temperature from box count = {theta_count:.1f} K")
print(f"300 K heat fraction, mode sum = {fraction_sum:.4f}")
print(f"300 K heat fraction, Debye integral = {fraction_room:.4f}")
print(f"sensitivity to v_L = {w_L:.3f}, to v_T = {w_T:.3f}")
print(f"slip, arithmetic mean speed = {v_arith:.1f} m/s")
print(f"slip, its Debye temperature = {theta_arith:.1f} K")
print(f"slip, its low-T heat / correct = {(theta/theta_arith)**3:.3f}")
print(f"counting SiO2 units: temperature = {theta_units:.1f} K")
print(f"separate cutoff, longitudinal = {theta_L:.1f} K")
print(f"separate cutoff, transverse = {theta_T:.1f} K")
print(f"rough mass density = {rho_rough:.1f} g/cm3")
print(f"atomic density from it = {n_from_rho:.2e} cm^-3")
print(f"wavelength at the Debye wavevector = {2 * pi / k_D * 1e9:.3f} nm")
print(f"top of sine dispersion = {2 / pi * theta:.0f} K")
print(f"rough Si-O stretch = {stretch_rough:.0f} cm^-1")
print(f"same as a temperature = {stretch_K:.0f} K")
print(f"classical specific heat = {c_classical:.3f} J/(g K)")
print(f"Debye specific heat at 300 K = {c_room:.2f} J/(g K)")
print(f"rough real specific heat at 300 K = {c_rough:.1f} J/(g K)")
print(f"Debye temperature needed for it = {theta_needed:.0f} K")
print(f"Debye C/T^3 at low T = {cubic * 1e6:.3f} uJ/(g K4)")
print(f"rough linear glass term = {linear_rough * 1e6:.0f} uJ/(g K2)")
print(f"linear term equals Debye term at = {T_cross:.1f} K")
print(f"rough total C/T^3 near 10 K = {peak_rough * 1e6:.0f} uJ/(g K4)")
print(f"its ratio to the Debye value = {peak_rough / cubic:.0f}")
print(f"shift for 1 % higher speeds = {shift:.1f} K")
print("checks complete")
```

Output:

```
atomic density n = 6.60e+22 cm^-3 = 6.60e+28 m^-3
longitudinal speed = 5970 m/s
transverse speed = 3760 m/s
1/v_L^3 = 4.6998e-12 s^3/m^3
2/v_T^3 = 3.7624e-11 s^3/m^3
sum of inverse cubes = 4.2324e-11 s^3/m^3
Debye mean speed v_D = 4138.5 m/s
6 pi^2 n = 3.9084e+30 m^-3
Debye wavevector k_D = 1.5752e+10 m^-1
cutoff angular frequency = 6.5189e+13 rad/s
hbar/kB = 7.63823e-12 K s
Debye temperature = 497.9 K
cutoff energy = 42.9 meV
cutoff wavenumber = 346 cm^-1
box count: atoms N = 200000, modes 3N = 600000
Debye temperature from box count = 497.9 K
300 K heat fraction, mode sum = 0.8747
300 K heat fraction, Debye integral = 0.8747
sensitivity to v_L = 0.111, to v_T = 0.889
slip, arithmetic mean speed = 4496.7 m/s
slip, its Debye temperature = 541.0 K
slip, its low-T heat / correct = 0.780
counting SiO2 units: temperature = 345.2 K
separate cutoff, longitudinal = 718.3 K
separate cutoff, transverse = 452.4 K
rough mass density = 2.2 g/cm3
atomic density from it = 6.62e+22 cm^-3
wavelength at the Debye wavevector = 0.399 nm
top of sine dispersion = 317 K
rough Si-O stretch = 1100 cm^-1
same as a temperature = 1583 K
classical specific heat = 1.245 J/(g K)
Debye specific heat at 300 K = 1.09 J/(g K)
rough real specific heat at 300 K = 0.7 J/(g K)
Debye temperature needed for it = 1085 K
Debye C/T^3 at low T = 0.786 uJ/(g K4)
rough linear glass term = 1 uJ/(g K2)
linear term equals Debye term at = 1.1 K
rough total C/T^3 near 10 K = 4 uJ/(g K4)
its ratio to the Debye value = 5
shift for 1 % higher speeds = 5.0 K
checks complete
```
